# The Image-Force Correction to the Fowler-Nordheim Exponent and Its Differential Equation: a numerical check

```python
"""
Result under test: for the barrier U(x) = phi - F x - 1/(4 kappa x) the WKB
exponent is G = v(f) G0, G0 = 4 sqrt(2 m) phi^(3/2) / (3 F), and
    f (1 - f) v''(f) = 3 v(f) / 16,   v(0) = 1,   v(1) = 0.
Symbols (atomic units): phi barrier height above the Fermi level, F force on
the electron, kappa relative permittivity in the image term, m electron mass
in the dielectric, f = F / (kappa phi^2).  Numbers are printed in eV, nm, MV/cm.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma

mp.mp.dps = 30
PC = const.physical_constants
HARTREE_EV = PC["Hartree energy in eV"][0]
BOHR_NM = PC["Bohr radius"][0] * 1e9
FIELD_MVCM = PC["atomic unit of electric field"][0] / 1e8
TIME_FS = PC["atomic unit of time"][0] * 1e15
KB_EV = const.k / const.e
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)
THETA, DTHETA = NODES * np.pi / 2, WEIGHTS * np.pi / 2


def v_integral(f):
    """Correction factor from its defining integral, smooth variable."""
    r = mp.sqrt(1 - f)

    def integrand(t):
        return (r * mp.cos(t) / 2) ** 2 / mp.sqrt((1 + r * mp.sin(t)) / 2)
    return mp.mpf(3) / 2 * mp.quad(integrand, [-mp.pi / 2, 0, mp.pi / 2])


def v_closed(f):
    """Closed form obtained from the differential equation."""
    z = 1 - mp.mpf(f)
    amplitude = 3 * mp.pi / (8 * mp.sqrt(2))
    return amplitude * z * mp.hyp2f1(mp.mpf(1) / 4, mp.mpf(3) / 4, 2, z)


def derivatives(f):
    """v, v', v'' by central differences of the defining integral."""
    f = mp.mpf(f)
    h = f * (1 - f) * mp.mpf("1e-4")
    low, mid, high = v_integral(f - h), v_integral(f), v_integral(f + h)
    return mid, (high - low) / (2 * h), (high - 2 * mid + low) / h**2


def image_energy(x, kappa, thickness=None):
    """Magnitude of the image energy for one electrode or for two."""
    if thickness is None:
        return 1 / (4 * kappa * x)
    z = x / thickness
    total = -digamma(z) - digamma(1 - z) - 2 * np.euler_gamma
    return total / (4 * kappa * thickness)


def barrier_integral(local, phi, field, kappa, thickness=None):
    """Integrate local(U) between numerically located turning points."""
    def barrier(x):
        return phi - field * x - image_energy(x, kappa, thickness)
    x_top = 0.5 / np.sqrt(kappa * field)
    left = brentq(barrier, 1e-3 / (4 * kappa * phi), x_top,
                  xtol=1e-14, rtol=1e-14)
    right = brentq(barrier, x_top, phi / field, xtol=1e-14, rtol=1e-14)
    half = (right - left) / 2
    x = (right + left) / 2 + half * np.sin(THETA)
    value = np.sum(DTHETA * half * np.cos(THETA) * local(barrier(x)))
    return value, left, right


def exponent(phi, field, mass, kappa, gap=np.inf, thickness=None):
    """WKB exponent; a finite gap selects two-band dispersion."""
    def local(u):
        return 2 * np.sqrt(2 * mass * u * (1 - u / gap))
    return barrier_integral(local, phi, field, kappa, thickness)[0]


def triangular(phi, field, mass):
    return 4 * np.sqrt(2 * mass) * phi**1.5 / (3 * field)


def transmission(lam, f, depth, mass_ratio):
    """Solve u'' = lam^2 (1 - s - f/(4s)) u and match to a metal wave.
    depth: metal band depth / phi; mass_ratio: metal mass / barrier mass."""
    s_cut = 0.5 * f / (1 + depth + np.sqrt((1 + depth)**2 - f))
    s_end = 4.0

    def shape(s):
        return 1 - s - f / (4 * s)
    k_out = lam * np.sqrt(-shape(s_end))
    k_slope = -lam**2 * (-1 + f / (4 * s_end**2)) / (2 * k_out)
    start = np.array([1.0, 1j * k_out - k_slope / (2 * k_out)], complex)
    sol = solve_ivp(lambda s, y: np.array([y[1], lam**2 * shape(s) * y[0]]),
                    (s_end, s_cut), start, method="DOP853",
                    rtol=1e-9, atol=1e-9)
    assert sol.success
    u, du = sol.y[:, -1]
    k_metal = lam * np.sqrt(mass_ratio * depth)
    incident = (u + mass_ratio * du / (1j * k_metal)) / 2
    return k_out * mass_ratio / (k_metal * abs(incident)**2)


# --- Loop identity: the combination of integrands is a total derivative
s, fs = sp.symbols("s f", positive=True)
R = s - s**2 - fs / 4
P = ((1 - s)**2 - fs / 4) / 8
integrand_v = sp.sqrt(R) / sp.sqrt(s)
difference = (fs * (1 - fs) * sp.diff(integrand_v, fs, 2)
              - sp.Rational(3, 16) * integrand_v
              - sp.diff(sp.sqrt(s) * P / sp.sqrt(R), s))
assert sp.simplify(sp.expand(sp.simplify(
    difference * sp.sqrt(s) * R**sp.Rational(3, 2)))) == 0

# --- Differential equation, from the defining integral alone
table = []
for f_test in (0.02, 0.1, 0.5, 0.9):
    v0, v1, v2 = derivatives(f_test)
    lhs, rhs = f_test * (1 - f_test) * v2, 3 * v0 / 16
    assert abs(lhs / rhs - 1) < 1e-6
    assert abs(v0 - v_closed(f_test)) < 1e-12
    table.append((f_test, float(v0), float(v2), float(lhs), float(rhs)))

# --- Limits
f_small = mp.mpf("0.001")
small_series = (1 + 3 * f_small * mp.log(f_small) / 16
                - (9 * mp.log(2) / 8 + mp.mpf(3) / 16) * f_small)
assert abs(v_integral(f_small) - small_series) < 1e-6
assert abs(v_closed(0) - 1) < 1e-12
end_slope = -v_integral(1 - mp.mpf("1e-4")) / mp.mpf("1e-4")
assert abs(end_slope + 3 * mp.pi / (8 * mp.sqrt(2))) < 1e-4

# --- Equation plus the two end values selects the same function
n = 4000
grid = np.arange(1, n) / n
coupling = grid * (1 - grid) * n**2
bands = np.zeros((3, n - 1))
bands[0, 1:] = coupling[:-1]
bands[1] = -2 * coupling - 3 / 16
bands[2, :-1] = coupling[1:]
source = np.zeros(n - 1)
source[0] = -coupling[0]
v_bvp = solve_banded((1, 1), bands, source)
for f_test in (0.1, 0.5, 0.9):
    # The logarithm at f = 0 makes the grid error first order in 1/n.
    assert abs(v_bvp[round(f_test * n) - 1] - v_integral(f_test)) < 1e-4

# --- Dimensional barriers with different parameters obey the scaling
for phi_t, mass_t, kappa_t, f_t in ((0.1, 0.3, 4.0, 0.05),
                                    (0.2, 1.0, 1.0, 0.4),
                                    (0.05, 0.6, 9.0, 0.8)):
    field_t = f_t * kappa_t * phi_t**2
    ratio = (exponent(phi_t, field_t, mass_t, kappa_t)
             / triangular(phi_t, field_t, mass_t))
    assert abs(ratio - float(v_closed(f_t))) < 1e-8

# --- Semiclassical growth of the wave-equation result, f large enough
#     that a triangular exponent would fail; slow prefactor allows 3 percent
lnT_a, lnT_b = [np.log(transmission(x, 0.4, 3.0, 1.0)) for x in (40., 80.)]
wave_v = -(lnT_b - lnT_a) / (4 / 3 * 40)
wkb_v = float(v_integral(0.4))
assert abs(wave_v / wkb_v - 1) < 0.03

# --- Worked example: round barrier and rough AlN-like parameters
phi_ev, field_mv, thick_nm, mass = 2.5, 6.0, 10.0, 0.35
kappa_opt, kappa_static, gap_ev, phonon_ev = 4.5, 9.0, 6.0, 0.11
breakdown_mv, fermi_ev, mass_error = 10.0, 6.0, 0.05
sheet_cm2, t_room, t_hot = 1e12, 300.0, 373.0
phi, field = phi_ev / HARTREE_EV, field_mv / FIELD_MVCM
thickness = thick_nm / BOHR_NM
field_phi = kappa_opt * phi**2
f = field / field_phi
top = minimize_scalar(lambda x: -(phi - field_phi * x
                                  - image_energy(x, kappa_opt)),
                      bounds=(0.01 / (kappa_opt * phi), phi / field_phi),
                      method="bounded", options={"xatol": 1e-10})
assert abs(top.fun) < 1e-9 * phi
v, dv, ddv = [float(q) for q in derivatives(f)]
G0 = triangular(phi, field, mass)
G = exponent(phi, field, mass, kappa_opt)
assert abs(G / G0 - v) < 1e-8
tau, x_in, x_out = barrier_integral(lambda u: np.sqrt(mass / (2 * u)),
                                    phi, field, kappa_opt)
step = 1e-4
dG_dphi = (exponent(phi * (1 + step), field, mass, kappa_opt)
           - exponent(phi * (1 - step), field, mass, kappa_opt)) / (
               2 * step * phi)
assert abs(dG_dphi / (2 * tau) - 1) < 1e-5

# --- Slope of the Fowler-Nordheim plot
inv = 1 / field
slope = (exponent(phi, 1 / (inv * (1 + step)), mass, kappa_opt)
         - exponent(phi, 1 / (inv * (1 - step)), mass, kappa_opt)) / (
             2 * step * inv)
slope_factor = slope / (field * G0)
assert abs(slope_factor - (v - f * dv)) < 1e-6
slope_from_equation = 1 - 3 / 16 * quad(
    lambda q: float(v_closed(q)) / (1 - q), 0, f)[0]
assert abs(slope_factor - slope_from_equation) < 1e-6
assert abs(slope_factor - (1 - 3 * f / 16)) < f**2
phi_apparent = phi_ev * slope_factor**(2 / 3)

# --- Thermal factor: supply function times transmission, energies in eV
energy = np.linspace(-1.5, 2.0, 701)
prob = []
for e_normal in energy:
    height = (phi_ev - e_normal) / HARTREE_EV
    g_here = triangular(height, field, mass) * float(
        v_closed(field / (kappa_opt * height**2)))
    prob.append(1 / (1 + np.exp(g_here)))
prob = np.array(prob)
cold = trapezoid(prob * np.maximum(-energy, 0), energy)
thermal = {}
for temperature in (t_room, t_hot):
    kt = KB_EV * temperature
    supply = kt * np.logaddexp(0, -energy / kt)
    thermal[temperature] = trapezoid(prob * supply, energy) / cold
    angle = np.pi * kt * dG_dphi / HARTREE_EV
    # Linearizing G in energy leaves an error of about one percent.
    assert abs(thermal[temperature] * np.sin(angle) / angle - 1) < 0.05

# --- Other neglected effects, as changes of the exponent
z = 0.3
terms = np.arange(200000)
image_sum = np.sum(1 / (terms + z) + 1 / (terms + 1 - z) - 2 / (terms + 1))
assert abs(image_sum - 4 * image_energy(z, 1.0, 1.0)) < 1e-4
d_gap = exponent(phi, field, mass, kappa_opt, gap=gap_ev / HARTREE_EV) - G
d_static = exponent(phi, field, mass, kappa_static) - G
d_plates = exponent(phi, field, mass, kappa_opt, thickness=thickness) - G
d_mass = exponent(phi, field, mass + mass_error, kappa_opt) - G
sheet_mv = const.e * sheet_cm2 * 1e4 / (
    2 * const.epsilon_0 * kappa_static) / 1e8
d_sheet = exponent(phi, field - sheet_mv / FIELD_MVCM, mass, kappa_opt) - G
lam = np.sqrt(2 * mass * phi) * phi / field
T_image = transmission(lam, f, fermi_ev / phi_ev, 1 / mass)
T_triangle = transmission(lam, 1e-9, fermi_ev / phi_ev, 1 / mass)
assert T_image > T_triangle
top_ev = phi_ev * (1 - np.sqrt(f))
width_nm = (x_out - x_in) * BOHR_NM
assert x_out < thickness / 2

print("Check of the equation: f, v, v'', f(1-f)v'', 3v/16 (no units)")
for row in table:
    print("  %.2f  %.6f  %.6f  %.6f  %.6f" % row)
print(f"v'(1) from the integral: {float(end_slope):.4f}")
print(f"v(0.4): wave equation {wave_v:.4f}, integral {wkb_v:.4f}")
print("Example inputs (round or rough AlN-like values)")
print(f"barrier {phi_ev} eV, field {field_mv} MV/cm, film {thick_nm} nm")
print(f"mass {mass} m_e, optical kappa {kappa_opt}, static {kappa_static}")
print(f"gap {gap_ev} eV, phonon {phonon_ev} eV, metal band {fermi_ev} eV")
print(f"breakdown field, rough: {breakdown_mv} MV/cm")
print("Example results")
print(f"F_phi: {field_phi*FIELD_MVCM:.1f} MV/cm"
      f" = {field_phi*FIELD_MVCM/100:.3f} eV/angstrom")
print(f"f: {f:.5f}")
print(f"v: {v:.5f}, v': {dv:.4f}, v'': {ddv:.4f}")
print(f"f(1-f)v'': {f*(1-f)*ddv:.6f}, 3v/16: {3*v/16:.6f}")
print(f"turning points: {x_in*BOHR_NM:.4f} and {x_out*BOHR_NM:.4f} nm")
print(f"barrier width: {width_nm:.3f} nm = {10*width_nm:.2f} angstrom")
print(f"barrier top above Fermi level: {top_ev:.3f} eV")
print(f"triangular exponent G0: {G0:.3f}")
print(f"exponent with image force G: {G:.3f}, G0-G: {G0-G:.3f}")
print(f"WKB gain exp(G0-G): {np.exp(G0-G):.2f}")
print(f"slope factor v-fv': {slope_factor:.5f}")
print(f"apparent barrier from slope: {phi_apparent:.4f} eV")
print("Neglected effects (change of exponent; factor on transmission)")
for label, change in (("two-band dispersion", d_gap),
                      ("static kappa in image term", d_static),
                      ("images in second electrode", d_plates),
                      (f"mass larger by {mass_error} m_e", d_mass),
                      (f"mid-film electrons {sheet_cm2:.0e} cm^-2", d_sheet)):
    print(f"  {label}: {change:+.3f}; {np.exp(-change):.3f}")
print(f"cathode field lowered by trapped sheet: {sheet_mv:.3f} MV/cm")
print(f"current factor J(T)/J(0) at {t_room:.0f} K: {thermal[t_room]:.2f}")
print(f"current factor J(T)/J(0) at {t_hot:.0f} K: {thermal[t_hot]:.2f}")
print(f"traversal time: {tau*TIME_FS:.2f} fs")
print(f"phonon angular frequency x time: {phonon_ev/HARTREE_EV*tau:.2f}")
print(f"wave transmission / exp(-G): {T_image*np.exp(G):.2f}")
print(f"wave gain, image over triangle: {T_image/T_triangle:.2f}")
print(f"over-barrier exponent at {t_hot:.0f} K: {top_ev/(KB_EV*t_hot):.1f}")
print(f"f at breakdown: {breakdown_mv/(field_phi*FIELD_MVCM):.4f}")
print("success")
```

It prints:

```
Check of the equation: f, v, v'', f(1-f)v'', 3v/16 (no units)
  0.02  0.965947  9.240565  0.181115  0.181115
  0.10  0.859439  1.790498  0.161145  0.161145
  0.50  0.440950  0.330712  0.082678  0.082678
  0.90  0.084115  0.175240  0.015772  0.015772
v'(1) from the integral: -0.8330
v(0.4): wave equation 0.5388, integral 0.5372
Example inputs (round or rough AlN-like values)
barrier 2.5 eV, field 6.0 MV/cm, film 10.0 nm
mass 0.35 m_e, optical kappa 4.5, static 9.0
gap 6.0 eV, phonon 0.11 eV, metal band 6.0 eV
breakdown field, rough: 10.0 MV/cm
Example results
F_phi: 195.3 MV/cm = 1.953 eV/angstrom
f: 0.03072
v: 0.95014, v': -1.4376, v'': 5.9832
f(1-f)v'': 0.178152, 3v/16: 0.178152
turning points: 0.0322 and 4.1344 nm
barrier width: 4.102 nm = 41.02 angstrom
barrier top above Fermi level: 2.062 eV
triangular exponent G0: 26.624
exponent with image force G: 25.296, G0-G: 1.327
WKB gain exp(G0-G): 3.77
slope factor v-fv': 0.99430
apparent barrier from slope: 2.4905 eV
Neglected effects (change of exponent; factor on transmission)
  two-band dispersion: -3.110; 22.418
  static kappa in image term: +0.611; 0.543
  images in second electrode: -0.032; 1.032
  mass larger by 0.05 m_e: +1.747; 0.174
  mid-film electrons 1e+12 cm^-2: +0.451; 0.637
cathode field lowered by trapped sheet: 0.101 MV/cm
current factor J(T)/J(0) at 300 K: 1.37
current factor J(T)/J(0) at 373 K: 1.65
traversal time: 5.30 fs
phonon angular frequency x time: 0.89
wave transmission / exp(-G): 1.91
wave gain, image over triangle: 3.61
over-barrier exponent at 373 K: 64.1
f at breakdown: 0.0512
success
```
